**Directional crack stability on silicon (110) in a snapping Keating lattice**

The program compares cracks running along [1-10] and [001] on the same (110) plane, using linear bond-stretching and bond-bending springs with a common bond energy. K is the stress intensity, E′ the effective crack modulus, and T the ratio of the bond-snapping load to the load at which breaking that bond pays for itself in energy. The program asserts the bond counts, the {111} planes containing each front, the isotropic short-kink formula, the Keating relation for C44 and the equivalence of successive bond rows. It also asserts that the extrapolated lattice energy release agrees with the continuum within 6%, that T is at least 1 and shifts by less than 5% with cluster size, and that the two Griffith loads differ by less than 8%. The ordering of T, the bond competition and the crack paths are printed outcomes, not assertions. For the larger cluster the output gives T = 3.40 along [1-10] and 3.56 along [001], with off-plane to on-plane stretch ratios of 0.75 and 1.00. These values still rise slightly with cluster size: extrapolation linear in inverse radius puts T near 3.47 and 3.66, and the [001] stretch ratio near 1.02. The [1-10] crack stays on its plane for all five breaks, while the [001] crack leaves it in a sequence that depends on cluster size. The absolute snapping loads are too high for real silicon, and the model bonds stay linear up to 30% strain, which real bonds do not.

## Verification by program

```python
# Result under test: two cracks on the (110) plane of silicon share one surface
# energy, but differ in available {111} planes, row spacing and tip-bond loading.
# Model: linearized Keating lattice, ks = bond stretching, kb = bond bending.
# A bond snaps when its spring stores Eb. K = mode I stress intensity,
# G = K^2/Eprime = energy release rate, T = snapping load / discrete Griffith load.
# Internal units: Angstrom and GPa; K in GPa*sqrt(Angstrom) = 0.01 MPa*sqrt(m).
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.constants import e as QE, k as KB

a, C11, C12, Eb_eV = 5.43, 166.0, 64.0, 2.3      # rough typical inputs
Eb = Eb_eV * QE / 1e-21                          # GPa*Angstrom^3
h = a / 4
d = np.sqrt(3) * h
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def cell_hessians():
    """Energy density Hessians in (6 strains, 3 sublattice shifts)."""
    maps = []
    for b in BONDS * h:
        m = np.zeros((3, 9))
        for n, (i, j) in enumerate(VOIGT):
            strain = np.zeros((3, 3))
            strain[i, j] += 0.5
            strain[j, i] += 0.5
            m[:, n] = strain @ b
        m[:, 6:] = np.eye(3)
        maps.append(m)
    vol = a**3 / 4
    hs, ha = np.zeros((9, 9)), np.zeros((9, 9))
    for b, m in zip(BONDS * h, maps):
        row = b @ m / d
        hs += np.outer(row, row) / vol
    for i, j in itertools.combinations(range(4), 2):
        row = (BONDS[i] * h @ maps[j] + BONDS[j] * h @ maps[i]) / d
        ha += 2 * np.outer(row, row) / vol       # angles at both sublattices
    return hs, ha


HS, HA = cell_hessians()
ks, kb = np.linalg.solve([[HS[0, 0], HA[0, 0]], [HS[0, 1], HA[0, 1]]],
                         [C11, C12])


def elastic(ks_, kb_):
    H = ks_ * HS + kb_ * HA
    shift = -np.linalg.solve(H[6:, 6:], H[6:, :6])
    return H[:6, :6] + H[:6, 6:] @ shift, shift


def continuum(C6, Q):
    """Plane-strain crack: 1/Eprime, roots and displacement coefficients."""
    C4 = np.zeros((3, 3, 3, 3))
    for m, (i, j) in enumerate(VOIGT):
        for n, (k, l) in enumerate(VOIGT):
            for p, q in ((i, j), (j, i)):
                for r, s in ((k, l), (l, k)):
                    C4[p, q, r, s] = C6[m, n]
    C4 = np.einsum('ia,jb,kc,ld,abcd->ijkl', Q, Q, Q, Q, C4, optimize=True)
    Cr = np.array([[C4[i, j, k, l] for k, l in VOIGT] for i, j in VOIGT])
    S = np.linalg.inv(Cr)
    b = S - np.outer(S[:, 2], S[2, :]) / S[2, 2]
    b11, b22, b12, b66 = b[0, 0], b[1, 1], b[0, 1], b[5, 5]
    inv_e = np.sqrt(b11 * b22 / 2) * np.sqrt(
        np.sqrt(b22 / b11) + (2 * b12 + b66) / (2 * b11))
    roots = np.roots([b11, 0, 2 * b12 + b66, 0, b22])
    mu = roots[roots.imag > 0]
    p = b11 * mu**2 + b12
    q = b12 * mu + b22 / mu
    den = mu[0] - mu[1]
    cx = np.array([-mu[1] * p[0], mu[0] * p[1]]) / den
    cy = np.array([-mu[1] * q[0], mu[0] * q[1]]) / den
    return inv_e, mu, cx, cy


class Crack:
    def __init__(self, direction, R, row_shift=0, ks_=ks, kb_=kb):
        self.ks, self.kb, self.R = ks_, kb_, R
        along_001 = direction == '[001]'
        X = np.array([0, 0, 1] if along_001 else [1, -1, 0])
        P = np.array([-2, 2, 0] if along_001 else [0, 0, 4])
        step = 2.0 if along_001 else np.sqrt(2)
        first_row = 0.5 if along_001 else 0.0
        Q = np.array([X / np.linalg.norm(X), np.array([1, 1, 0]) / np.sqrt(2),
                      P / np.linalg.norm(P)])
        self.step = step * h
        self.area = self.step * np.linalg.norm(P) * h
        n = int((R + 6) / h) + 6
        r = np.arange(-n, n + 1)
        g = np.array(np.meshgrid(r, r, r, indexing='ij')).reshape(3, -1).T
        front = g @ P
        g = g[(front >= 0) & (front < P @ P)]
        even = np.all(g % 2 == 0, axis=1) & (g.sum(1) % 4 == 0)
        odd = np.all(g % 2 == 1, axis=1) & (g.sum(1) % 4 == 3)
        g = g[even | odd]
        origin = np.array([first_row - step / 2 + row_shift * step,
                           1 / np.sqrt(2)])
        xy = ((g @ Q.T)[:, :2] - origin) * h
        keep = np.hypot(xy[:, 0], xy[:, 1]) < R + 6
        g, xy = g[keep], xy[keep]
        N = len(g)
        isA = g[:, 0] % 2 == 0
        free_atom = np.hypot(xy[:, 0], xy[:, 1]) < R
        index = {tuple(t): i for i, t in enumerate(g.tolist())}
        ends, vecs, mids, cross = [], [], [], []
        star = [[] for _ in range(N)]
        frame_bonds = BONDS @ Q.T * h
        for i in np.flatnonzero(isA):
            for b, v in zip(BONDS, frame_bonds):
                t = g[i] + b
                t = t - (t @ P) // (P @ P) * P
                j = index.get(tuple(t.tolist()))
                if j is None:
                    continue
                star[i].append((len(ends), j, v))
                star[j].append((len(ends), i, -v))
                ends.append((i, j))
                vecs.append(v)
                mids.append(xy[i] + v[:2] / 2)
                low = g[i, 0] + g[i, 1]
                high = low + b[0] + b[1]
                cross.append(low != high and low + high == 2)
        ends, vecs = np.array(ends), np.array(vecs)
        self.mid, self.cross = np.array(mids), np.array(cross)
        self.inner = (free_atom[ends].all(1)
                      & (np.hypot(*self.mid.T) < 0.6 * R))
        xyz = np.arange(3)

        def operator(atoms, coeff):
            rows = np.repeat(np.arange(len(atoms)), atoms.shape[1] * 3)
            cols = (3 * atoms[:, :, None] + xyz).ravel()
            return sp.csr_matrix((coeff.ravel(), (rows, cols)),
                                 shape=(len(atoms), 3 * N))

        self.Ds = operator(ends, np.stack([-vecs, vecs], 1) / d)
        atoms, coeff, pairs = [], [], []
        for c in range(N):
            for (p, j, u), (q, k, v) in itertools.combinations(star[c], 2):
                atoms.append((c, j, k))
                coeff.append((-(u + v), v, u))
                pairs.append((p, q))
        self.Da = operator(np.array(atoms), np.array(coeff) / d)
        self.pairs = np.array(pairs)
        # Clamped rim: continuum crack field with sublattice relaxation.
        C6, shift = elastic(ks_, kb_)
        self.inv_e, mu, cx, cy = continuum(C6, Q)
        root = np.sqrt(xy[:, :1] + mu * xy[:, 1:] + 0j)
        f = np.sqrt(2 / np.pi)
        u = np.zeros((N, 3))
        u[:, 0] = f * (root @ cx).real
        u[:, 1] = f * (root @ cy).real
        inv = 0.5 / root
        E = np.zeros((N, 3, 3))
        E[:, 0, 0] = f * (inv @ cx).real
        E[:, 1, 1] = f * (inv @ (cy * mu)).real
        E[:, 0, 1] = f * (inv @ (cx * mu) + inv @ cy).real / 2
        E[:, 1, 0] = E[:, 0, 1]
        E = np.einsum('ai,nab,bj->nij', Q, E, Q, optimize=True)
        ev = np.stack([E[:, i, j] * (1 if i == j else 2) for i, j in VOIGT], 1)
        w = ev @ shift.T @ Q.T
        u += np.where(isA, -0.5, 0.5)[:, None] * w
        u[free_atom] = 0
        self.rim = u.ravel()
        self.free = np.flatnonzero(np.repeat(free_atom, 3))
        self.alive = ~(self.cross & (self.mid[:, 0] < 0))

    def response(self, alive):
        """Bond stretches and elastic energy at K = 1."""
        wa = (alive[self.pairs[:, 0]] & alive[self.pairs[:, 1]]).astype(float)
        M = (self.ks * self.Ds.T @ sp.diags(alive.astype(float)) @ self.Ds
             + self.kb * self.Da.T @ sp.diags(wa) @ self.Da).tocsr()
        # A negligible anchor keeps a fully detached atom from being singular.
        M = M + 1e-9 * self.ks * sp.identity(M.shape[0], format='csr')
        u = self.rim.copy()
        rhs = -(M @ u)[self.free]
        Mff = M[self.free][:, self.free].tocsc()
        lu = splu(Mff, permc_spec='MMD_AT_PLUS_A', diag_pivot_thresh=0.0,
                  options={'SymmetricMode': True})
        u[self.free] = lu.solve(rhs)
        return self.Ds @ u, 0.5 * u @ (M @ u)

    def tip_bond(self):
        ids = np.flatnonzero(self.cross & self.alive)
        return ids[np.argmin(self.mid[ids, 0])]

    def analyse(self, steps=5):
        stretch, e0 = self.response(self.alive)
        tip = self.tip_bond()
        off_ids = np.flatnonzero(self.inner & self.alive & ~self.cross)
        off = off_ids[np.argmax(stretch[off_ids])]
        release = []
        for bond in (tip, off):
            trial = self.alive.copy()
            trial[bond] = False
            release.append(e0 - self.response(trial)[1])
        out = dict(A=stretch[tip], g=release[0],
                   off_ratio=stretch[off] / stretch[tip],
                   off_release=release[1] / release[0], off_pos=self.mid[off])
        out['T'] = np.sqrt(2 * release[0] / (self.ks * stretch[tip]**2))
        out['G_ratio'] = release[0] / self.area / self.inv_e
        alive, path = self.alive.copy(), []
        for n in range(steps):
            if n:
                stretch = self.response(alive)[0]
            ids = np.flatnonzero(self.inner & alive)
            bond = ids[np.argmax(stretch[ids])]
            path.append(self.mid[bond])
            alive[bond] = False
        out['path'] = np.array(path)
        return out


def cut_bonds(normal, spacing):
    """Smallest number of bonds cut per area, by moving a plane."""
    n = np.array(normal) / np.linalg.norm(normal)
    rise = BONDS @ n * h
    counts = []
    for t in (np.arange(101) + 0.37) / 101 * spacing:
        base = np.arange(-4, 5)[:, None] * spacing
        counts.append(np.sum((base - t) * (base + rise - t) < 0))
    return min(counts) * 4 / a**3 * spacing


# Surface energies by bond counting.
n110 = cut_bonds([1, 1, 0], a / np.sqrt(8))
n111 = cut_bonds([1, 1, 1], a / np.sqrt(3))
assert abs(n110 * a**2 / (2 * np.sqrt(2)) - 1) < 1e-10
assert abs(n111 / n110 - np.sqrt(2 / 3)) < 1e-10
work110, work111 = Eb * n110, Eb * n111

# {111} planes that contain each crack front.
planes = np.array([[1, 1, 1], [1, 1, -1], [1, -1, 1], [-1, 1, 1]])
contain = {'[1-10]': int(np.sum(planes @ [0, 0, 1] == 0)),
           '[001]': int(np.sum(planes @ [1, -1, 0] == 0))}
assert contain == {'[1-10]': 0, '[001]': 2}
theta = np.arccos(np.array([1, 1, 1]) @ [1, 1, 0] / np.sqrt(6))

# Short-kink energy release from rotated Cartesian crack-tip stresses.
c, s, c3, s3 = (np.cos(theta / 2), np.sin(theta / 2),
                np.cos(1.5 * theta), np.sin(1.5 * theta))
stress = c * np.array([[1 - s * s3, s * c3], [s * c3, 1 + s * s3]])
normal = np.array([-np.sin(theta), np.cos(theta)])
kink = np.sum((stress @ normal)**2)
assert abs(kink - np.cos(theta / 2)**4) < 1e-12

# Shear modulus from relaxed lattice against the Keating relation.
C44 = elastic(ks, kb)[0][3, 3]
C44_relation = (C11 - C12) * (C11 + 3 * C12) / (2 * (C11 + C12))
assert ks > 0 and kb > 0 and abs(C44 / C44_relation - 1) < 1e-8

R1, R2 = 30.1, 50.1
ec = np.sqrt(2 * Eb / ks)
print(f"lattice constant {a:.2f} A; C11 {C11:.0f}, C12 {C12:.0f} GPa (rough)")
print(f"bond energy {Eb_eV:.1f} eV (rough); bond length {d:.3f} A")
print(f"stretching ks {ks/10:.1f} N/m; bending kb {kb/10:.2f} N/m")
print(f"predicted C44 {C44:.1f} GPa")
print(f"work of separation 2gamma(110) {work110/10:.2f} J/m^2")
print(f"work of separation 2gamma(111) {work111/10:.2f} J/m^2")
print(f"gamma(111)/gamma(110) {n111/n110:.4f}")
print(f"angle between (110) and inclined (111) {np.degrees(theta):.2f} deg")
print(f"isotropic short-kink G(theta)/G(0) {kink:.4f}")
print(f"kink drive / surface cost, relative to (110) {kink*n110/n111:.4f}")
print(f"snapping stretch {ec:.3f} A; cluster radii {R1:.1f}, {R2:.1f} A")

KG, T_large, T_soft = {}, {}, {}
for name in ('[1-10]', '[001]'):
    small_model, large_model = Crack(name, R1), Crack(name, R2)
    small, large = small_model.analyse(), large_model.analyse()
    moved = Crack(name, R1, row_shift=1)
    A_moved = moved.response(moved.alive)[0][moved.tip_bond()]
    assert abs(A_moved / small['A'] - 1) < 1e-6      # each row is equivalent
    # Tip offset gives a relative error of order 1/R; two radii remove it.
    G_limit = (R2 * large['G_ratio'] - R1 * small['G_ratio']) / (R2 - R1)
    assert abs(G_limit - 1) < 0.06                   # remaining order 1/R^2
    assert large['T'] >= 1 and small['T'] >= 1
    assert abs(large['T'] / small['T'] - 1) < 0.05
    soft = Crack(name, R1, kb_=kb / 2).analyse()
    KG[name] = np.sqrt(work110 / large_model.inv_e) * 0.01
    T_large[name], T_soft[name] = large['T'], soft['T']
    print(f"--- propagation {name} on (110) ---")
    print(f"{{111}} planes containing the front: {contain[name]}")
    print(f"advance per bond row {large_model.step:.3f} A; "
          f"area per bond {large_model.area:.2f} A^2")
    print(f"Eprime {1/large_model.inv_e:.1f} GPa; "
          f"continuum Griffith K {KG[name]:.3f} MPa sqrt(m)")
    print(f"lattice/continuum G: {small['G_ratio']:.3f}, "
          f"{large['G_ratio']:.3f}; extrapolated {G_limit:.3f}")
    print(f"on-plane snapping K {ec/large['A']*0.01:.3f} MPa sqrt(m)")
    print(f"overload T {large['T']:.3f}; size shift "
          f"{large['T']-small['T']:+.4f}")
    print(f"strongest off-plane/on-plane stretch {large['off_ratio']:.3f}; "
          f"size shift {large['off_ratio']-small['off_ratio']:+.4f}")
    print(f"energy released, that off-plane/on-plane bond "
          f"{large['off_release']:.3f}")
    print(f"that off-plane bond at x {large['off_pos'][0]:.2f}, "
          f"y {large['off_pos'][1]:.2f} A")
    for label, result in (('large', large), ('small', small),
                          ('half kb', soft)):
        text = ' '.join(f"({x:.1f},{y + 0.0:.1f})" for x, y in result['path'])
        print(f"breaking order (x,y) A, {label}: {text}")
    print(f"half kb: T {soft['T']:.3f}; off/on stretch "
          f"{soft['off_ratio']:.3f}")

ratio = KG['[001]'] / KG['[1-10]']
assert abs(ratio - 1) < 0.08
print("--- comparison and neglected effects ---")
print(f"Griffith K ratio [001]/[1-10] {ratio:.3f}")
print(f"overload T ratio [001]/[1-10] "
      f"{T_large['[001]']/T_large['[1-10]']:.3f}; half kb "
      f"{T_soft['[001]']/T_soft['[1-10]']:.3f}")
print(f"bond strain at snapping {100*ec/d:.1f} % (nonlinearity neglected)")
print(f"thermal energy/bond energy at 300 K {KB*300/(Eb_eV*QE):.4f}")
print("no test failed")
```

Output:

```
lattice constant 5.43 A; C11 166, C12 64 GPa (rough)
bond energy 2.3 eV (rough); bond length 2.351 A
stretching ks 145.8 N/m; bending kb 10.38 N/m
predicted C44 79.4 GPa
work of separation 2gamma(110) 3.53 J/m^2
work of separation 2gamma(111) 2.89 J/m^2
gamma(111)/gamma(110) 0.8165
angle between (110) and inclined (111) 35.26 deg
isotropic short-kink G(theta)/G(0) 0.8249
kink drive / surface cost, relative to (110) 1.0103
snapping stretch 0.711 A; cluster radii 30.1, 50.1 A
--- propagation [1-10] on (110) ---
{111} planes containing the front: 0
advance per bond row 1.920 A; area per bond 10.42 A^2
Eprime 162.9 GPa; continuum Griffith K 0.759 MPa sqrt(m)
lattice/continuum G: 0.920, 0.950; extrapolated 0.996
on-plane snapping K 2.646 MPa sqrt(m)
overload T 3.399; size shift +0.0473
strongest off-plane/on-plane stretch 0.752; size shift +0.0035
energy released, that off-plane/on-plane bond 0.607
that off-plane bond at x 0.96, y -1.92 A
breaking order (x,y) A, large: (1.0,0.0) (2.9,0.0) (4.8,0.0) (6.7,0.0) (8.6,0.0)
breaking order (x,y) A, small: (1.0,0.0) (2.9,0.0) (4.8,0.0) (6.7,0.0) (8.6,0.0)
breaking order (x,y) A, half kb: (1.0,0.0) (2.9,0.0) (4.8,0.0) (6.7,0.0) (8.6,0.0)
half kb: T 4.093; off/on stretch 0.770
--- propagation [001] on (110) ---
{111} planes containing the front: 2
advance per bond row 2.715 A; area per bond 10.42 A^2
Eprime 180.6 GPa; continuum Griffith K 0.799 MPa sqrt(m)
lattice/continuum G: 0.903, 0.940; extrapolated 0.994
on-plane snapping K 2.932 MPa sqrt(m)
overload T 3.557; size shift +0.0697
strongest off-plane/on-plane stretch 1.002; size shift +0.0108
energy released, that off-plane/on-plane bond 0.988
that off-plane bond at x 1.36, y 1.92 A
breaking order (x,y) A, large: (1.4,1.9) (4.1,1.9) (6.8,0.0) (9.5,-1.9) (12.2,-3.8)
breaking order (x,y) A, small: (1.4,0.0) (4.1,0.0) (6.8,0.0) (9.5,-1.9) (12.2,-1.9)
breaking order (x,y) A, half kb: (1.4,0.0) (4.1,0.0) (6.8,0.0) (9.5,-1.9) (12.2,-1.9)
half kb: T 4.271; off/on stretch 0.995
--- comparison and neglected effects ---
Griffith K ratio [001]/[1-10] 1.053
overload T ratio [001]/[1-10] 1.046; half kb 1.043
bond strain at snapping 30.2 % (nonlinearity neglected)
thermal energy/bond energy at 300 K 0.0112
no test failed
```
